# Is every proton spin in a magnet either up or down?: a program that tests the result

```python
"""
Result under test: the thermal state of a spin-1/2 in a field along z,
    rho = exp(-H/kT)/Z = (1 + P sigma_z)/2,   P = tanh(x),   x = hbar*gamma*B/(2kT),
is the average of pure states |n><n| for ANY set of directions n with mean (0,0,P):
up/down spins, nearly transverse spins, or an almost isotropic distribution.
Symbols: H = -hbar*gamma*B*sigma_z/2; theta, phi = polar angles of n; c = cos(theta);
a "relative density" is the density on the sphere divided by the uniform 1/(4 pi).
An ensemble is a pair (weights, spinors), with one spinor per row.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

one = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def spinors(theta, phi):
    return np.stack([np.cos(theta / 2) + 0j,
                     np.exp(1j * phi) * np.sin(theta / 2)], axis=-1)


def average_state(ensemble):
    weights, states = ensemble
    return np.einsum('k,ki,kj->ij', weights, states, states.conj())


def expect(rho, operator):
    return np.trace(rho @ operator).real


def thermal_state(h_over_kt):
    boltzmann = expm(-h_over_kt)
    return boltzmann / np.trace(boltzmann)


def sphere(relative_density, n_theta=60, n_phi=6):
    """Quadrature over the sphere; the normalisation is not enforced."""
    c, w = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    cc, pp = np.meshgrid(c, phi, indexing='ij')
    weights = np.repeat(w * relative_density(c) / (2 * n_phi), n_phi)
    return weights, spinors(np.arccos(cc).ravel(), pp.ravel())


def linear_density(P):
    return lambda c: 1 + 3 * P * c


def general_density(P):
    return lambda c: (1 - P**2)**2 / (1 - P * c)**3


def make_ensembles(P):
    theta_pair = np.full(2, np.arccos(P))
    result = {
        'up/down': (np.array([1 + P, 1 - P]) / 2,
                    spinors(np.array([0, np.pi]), np.zeros(2))),
        'transverse pair': (np.array([0.5, 0.5]),
                            spinors(theta_pair, np.array([0, np.pi]))),
        'general density': sphere(general_density(P))}
    if P <= 1 / 3:
        result['near-isotropic'] = sphere(linear_density(P))
    return result


# Proton parameters
field, temperature = 11.7, 298.0
gamma = const.physical_constants['proton gyromag. ratio'][0]
omega = gamma * field
splitting = const.hbar * omega
kT = const.k * temperature
x_proton = splitting / (2 * kT)
P_proton = np.tanh(x_proton)

# An arbitrary ensemble: only its mean direction enters the average state
rng = np.random.default_rng(3)
theta_r, phi_r = rng.uniform(0, np.pi, 25), rng.uniform(0, 2 * np.pi, 25)
weights_r = rng.random(25)
weights_r /= weights_r.sum()
directions = np.array([np.sin(theta_r) * np.cos(phi_r),
                       np.sin(theta_r) * np.sin(phi_r), np.cos(theta_r)])
mean_n = directions @ weights_r
from_mean = (one + mean_n[0] * sx + mean_n[1] * sy + mean_n[2] * sz) / 2
assert np.allclose(average_state((weights_r, spinors(theta_r, phi_r))),
                   from_mean, rtol=0, atol=1e-13)

# All ensembles against the matrix exponential, then after a pulse and precession
pulse = expm(-1j * np.pi / 4 * sy)           # 90 degrees about +y
phase = 0.7                                  # omega*t of free precession
precession = expm(1j * phase / 2 * sz)       # exp(-iHt/hbar)
for x in (x_proton, 0.3, 1.5):
    P = np.tanh(x)
    rho = thermal_state(-x * sz)
    for name, (weights, states) in make_ensembles(P).items():
        assert np.allclose(average_state((weights, states)), rho,
                           rtol=0, atol=1e-12), name
        moved = average_state((weights, states @ (precession @ pulse).T))
        assert abs(expect(moved, sx) - P * np.cos(phase)) < 1e-12
        assert abs(expect(moved, sy) + P * np.sin(phase)) < 1e-12
        assert abs(expect(moved, sz)) < 1e-12

# The linear density is a true density only up to P = 1/3
c_grid = np.linspace(-1, 1, 2001)
assert linear_density(0.33)(c_grid).min() > 0 > linear_density(0.34)(c_grid).min()
T_limit = splitting / (2 * const.k * np.arctanh(1 / 3))
rho_limit = thermal_state(-splitting / (2 * const.k * T_limit) * sz)
assert abs(expect(rho_limit, sz) - 1 / 3) < 1e-12

# Variance of sigma_z: quantum scatter plus spread of directions
P_test = 0.29


def sphere_mean(f, P):
    return quad(lambda c: f(c) * (1 + 3 * P * c) / 2, -1, 1)[0]


quantum_part = sphere_mean(lambda c: 1 - c**2, P_test)
spread_part = sphere_mean(lambda c: c**2, P_test) - sphere_mean(lambda c: c, P_test)**2
rho_test = thermal_state(-np.arctanh(P_test) * sz)
variance = expect(rho_test, sz @ sz) - expect(rho_test, sz)**2
assert abs(quantum_part - 2 / 3) < 1e-12
assert abs(spread_part - (1 / 3 - P_test**2)) < 1e-12
assert abs(quantum_part + spread_part - variance) < 1e-12

# Measured "up" probability of tilted spins
up_mean = sphere_mean(lambda c: np.cos(np.arccos(c) / 2)**2, P_test)
assert abs(up_mean - rho_test[0, 0].real) < 1e-10

# Weighting directions by exp(-<n|H|n>/kT) does not give the thermal state


def wrong_polarisation(x):
    rho = average_state(sphere(lambda c: np.exp(x * c) * x / np.sinh(x)))
    assert abs(np.trace(rho) - 1) < 1e-12
    return expect(rho, sz)


assert abs(wrong_polarisation(0.3) - (1 / np.tanh(0.3) - 1 / 0.3)) < 1e-12
P_wrong = wrong_polarisation(x_proton)
assert abs(P_wrong / P_proton - 1 / 3) < 1e-8

# Two independently drawn spins against the two-spin thermal state
w2, s2 = sphere(linear_density(P_test), n_theta=3, n_phi=3)
pair_state = np.zeros((4, 4), complex)
for (wa, a), (wb, b) in itertools.product(list(zip(w2, s2)), repeat=2):
    product = np.kron(a, b)
    pair_state += wa * wb * np.outer(product, product.conj())
pair_h = -np.arctanh(P_test) * (np.kron(sz, one) + np.kron(one, sz))
assert np.allclose(pair_state, thermal_state(pair_h), rtol=0, atol=1e-12)

# Four spins with P = 1/2: independent draws versus exactly three up, one down
configs = np.array(list(itertools.product([1, -1], repeat=4)))
probabilities = np.prod(np.where(configs == 1, 0.75, 0.25), axis=1)
totals = configs.sum(axis=1)
var_independent = probabilities @ totals**2 - (probabilities @ totals)**2
fixed = configs[totals == 2]
var_fixed = fixed.sum(axis=1).var()
assert np.allclose(fixed.mean(axis=0), 0.5)
assert abs(var_independent - 4 * (1 - 0.5**2)) < 1e-12 and var_fixed == 0

# Proton state after a 90-degree pulse
rho_proton = thermal_state(-x_proton * sz)
after = pulse @ rho_proton @ pulse.conj().T
assert np.allclose(after, (one + P_proton * sx) / 2, rtol=0, atol=1e-13)

# Geometry of the near-isotropic proton ensemble
density = linear_density(P_proton)
c10 = np.cos(np.radians(10))
near_axis = (quad(lambda c: density(c) / 2, c10, 1)[0]
             + quad(lambda c: density(c) / 2, -1, -c10)[0])
assert abs(near_axis - (1 - c10)) < 1e-12
hemisphere_excess = quad(lambda c: (density(c) - density(-c)) / 2, 0, 1)[0]
assert abs(hemisphere_excess / (1.5 * P_proton) - 1) < 1e-9
density_gap = np.max(np.abs(general_density(P_proton)(c_grid) - density(c_grid)))
assert density_gap < 5 * P_proton**2

# The polarisation stated for these conditions
assert abs(P_proton - 4e-5) < 0.05e-5

n_spins = 1e20
excess = n_spins * P_proton
fluctuation = np.sqrt(n_spins * (1 - P_proton**2))

print(f"field B = {field} T")
print(f"temperature T = {temperature} K")
print(f"proton gamma = {gamma:.5e} rad/(s T)")
print(f"Larmor frequency = {omega / (2e6 * np.pi):.2f} MHz")
print(f"level splitting = {splitting:.4e} J")
print(f"thermal energy kT = {kT:.4e} J")
print(f"x = splitting/(2kT) = {x_proton:.4e}")
print(f"polarisation P = {P_proton:.4e} = {P_proton * 1e6:.2f} ppm")
print(f"relative error of P = x: {x_proton / P_proton - 1:.1e}")
print("Proton ensembles: probability of up, polarisation")
for name, ensemble in make_ensembles(P_proton).items():
    state = average_state(ensemble)
    print(f"  {name}: {state[0, 0].real:.7f}, {expect(state, sz):.4e}")
print(f"transverse pair: tilt towards z = {np.arcsin(P_proton):.3e} rad")
print("Near-isotropic ensemble, protons")
print(f"  relative density along +z = {density(1.0):.6f}")
print(f"  relative density along -z = {density(-1.0):.6f}")
print(f"  share within 10 deg of +z or -z = {100 * near_axis:.3f} %")
print(f"  upper minus lower hemisphere = {hemisphere_excess:.3e}")
print(f"  max gap to general density = {density_gap:.1e}")
print(f"linear density allowed above T = {1e3 * T_limit:.1f} mK")
print(f"wrong (mean-energy) weighting: P = {P_wrong:.4e}")
print(f"  ratio to correct P = {P_wrong / P_proton:.4f}")
print(f"variance of sigma_z at P = {P_test}")
print(f"  quantum scatter = {quantum_part:.4f}")
print(f"  spread of directions = {spread_part:.4f}")
print(f"  total from thermal state = {variance:.4f}")
print("Four spins, P = 0.5: variance of summed sigma_z")
print(f"  independent = {var_independent:.2f}, fixed counts = {var_fixed:.2f}")
print("Protons after 90-degree pulse")
print(f"  populations = {after[0, 0].real:.6f}, {after[1, 1].real:.6f}")
print(f"  coherence = {after[0, 1].real:.4e}")
print(f"number of protons N = {n_spins:.0e}")
print(f"  mean up minus down = {excess:.3e}")
print(f"  standard deviation = {fluctuation:.3e}")
print(f"  mean/deviation = {excess / fluctuation:.3e}")
print("tests ok")
```

It prints:

```
field B = 11.7 T
temperature T = 298.0 K
proton gamma = 2.67522e+08 rad/(s T)
Larmor frequency = 498.16 MHz
level splitting = 3.3008e-25 J
thermal energy kT = 4.1143e-21 J
x = splitting/(2kT) = 4.0114e-05
polarisation P = 4.0114e-05 = 40.11 ppm
relative error of P = x: 5.4e-10
Proton ensembles: probability of up, polarisation
  up/down: 0.5000201, 4.0114e-05
  transverse pair: 0.5000201, 4.0114e-05
  general density: 0.5000201, 4.0114e-05
  near-isotropic: 0.5000201, 4.0114e-05
transverse pair: tilt towards z = 4.011e-05 rad
Near-isotropic ensemble, protons
  relative density along +z = 1.000120
  relative density along -z = 0.999880
  share within 10 deg of +z or -z = 1.519 %
  upper minus lower hemisphere = 6.017e-05
  max gap to general density = 6.4e-09
linear density allowed above T = 34.5 mK
wrong (mean-energy) weighting: P = 1.3371e-05
  ratio to correct P = 0.3333
variance of sigma_z at P = 0.29
  quantum scatter = 0.6667
  spread of directions = 0.2492
  total from thermal state = 0.9159
Four spins, P = 0.5: variance of summed sigma_z
  independent = 3.00, fixed counts = 0.00
Protons after 90-degree pulse
  populations = 0.500000, 0.500000
  coherence = 2.0057e-05
number of protons N = 1e+20
  mean up minus down = 4.011e+15
  standard deviation = 1.000e+10
  mean/deviation = 4.011e+05
tests ok
```
